# Immobile Segregating Boundaries: Unchanged Steady Permeation, Longer Time Lag: a program that tests the result

```python
"""
Result under test: boundaries of negligible volume that store solute linearly
and evenly through the depth, but neither carry it along themselves nor resist
its crossing, leave steady permeation at D*c0/L and multiply the time lag
L^2/(6 D) by 1+K.
D: lattice diffusivity; L: membrane thickness; c0: feed lattice concentration;
K: solute held in boundaries / solute held in lattice, at equilibrium.
Tests use D = L = c0 = 1. Transients are solved on meshes, and the lag is read
from the late straight line of the amount released at the exit face.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh
from scipy.optimize import brentq


class Transient:
    """Solves M dc/dt = -S c + b from c = 0; exit flux is f.c"""

    def __init__(self, M, S, b, f):
        root = np.sqrt(M)
        self.rate, V = eigh(S / np.outer(root, root))
        steady = np.linalg.solve(S, b)
        amplitude = V.T @ (root * steady)
        self.out = (V.T @ (f / root)) * amplitude
        self.inlet = (V.T @ (b / root)) * amplitude
        self.steady_out = f @ steady
        self.steady_in = b.sum() - b @ steady
        self.late = 30 / self.rate[0]

    def flux(self, t):
        return self.steady_out - self.out @ np.exp(-self.rate * t)

    def released(self, t):
        decay = (1 - np.exp(-self.rate * t)) / self.rate
        return self.steady_out * t - self.out @ decay

    def taken_up(self, t):
        decay = (1 - np.exp(-self.rate * t)) / self.rate
        return self.steady_in * t + self.inlet @ decay

    def line(self):
        """slope and time-axis intercept of the late released amount"""
        t1, t2 = self.late, 2 * self.late
        q1, q2 = self.released(t1), self.released(t2)
        slope = (q2 - q1) / (t2 - t1)
        return slope, t1 - q1 / slope

    def half_rise(self):
        return brentq(lambda t: self.flux(t) / self.steady_out - 0.5, 0.02, 5)


def sheet(nx, ny, period, capacity, along):
    """Mesh of a membrane, periodic sideways; 'along' is the conductivity
    through the thickness in each lateral cell, 'capacity' the local storage"""
    h = 1 / nx
    gx = along * nx / ny
    gy = h * ny / period**2
    size = (nx - 1) * ny
    S = np.zeros((size, size))
    for i in range(nx - 1):
        for j in range(ny):
            p = i * ny + j
            S[p, p] += 2 * gx[j]
            if i > 0:
                S[p, p - ny] -= gx[j]
            if i < nx - 2:
                S[p, p + ny] -= gx[j]
            if ny > 1:
                q = i * ny + (j + 1) % ny
                S[p, p] += gy
                S[q, q] += gy
                S[p, q] -= gy
                S[q, p] -= gy
    b = np.zeros(size)
    f = np.zeros(size)
    b[:ny] = gx
    f[-ny:] = gx
    return capacity.ravel() * h / ny, S, b, f


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


def uniform(nx, K):
    return sheet(nx, 1, 1.0, np.full((nx - 1, 1), 1 + K), np.ones(1))


def columns(nx, ny, period, K, R=0.0):
    """one boundary per period, normal to the faces; R: its conduction / lattice's"""
    cap = np.ones((nx - 1, ny))
    cap[:, 0] += K * ny
    along = np.ones(ny)
    along[0] += R * ny
    return Transient(*sheet(nx, ny, period, cap, along))


MESH_TOL = 2e-3   # second-order mesh error is about 1/nx^2 = 1.1e-3 at nx = 30
K = 2.0

# Uniform storage: flux, lag, inlet surplus, and series solution for half rise
plain = Transient(*uniform(200, 0.0))
stored = Transient(*uniform(200, K))
slope, lag = stored.line()
assert close(slope, 1.0, 1e-7) and close(lag, (1 + K) / 6, 1e-4)
surplus = stored.taken_up(stored.late) - stored.steady_in * stored.late
surplus += (1 + K) / 400       # half cell at the feed face fills at once
assert close(surplus, (1 + K) / 3, 1e-3)
n = np.arange(1, 60)
half_series = brentq(lambda t: 0.5 + 2 * np.sum(
    (-1.0)**n * np.exp(-(n * np.pi)**2 * t)), 0.05, 0.3)
assert close(plain.half_rise(), half_series, 1e-3)

# Discrete boundaries: fine columns, coarse columns, and one inclined boundary
fine = columns(30, 8, 0.1, K)
coarse = columns(30, 40, 4.0, K)
coarser_mesh = columns(30, 20, 4.0, K)
cap = np.ones((29, 30))
cap[np.arange(29), np.arange(29)] += K * 30
inclined = Transient(*sheet(30, 30, 1.0, cap, np.ones(30)))
for case in (fine, coarse, inclined):
    slope, lag = case.line()
    assert close(slope, 1.0, 1e-6)
    assert close(lag, (1 + K) / 6, MESH_TOL)
fine_half = fine.half_rise() / half_series
coarse_half = coarse.half_rise() / half_series
half_shift = abs(coarser_mesh.half_rise() / half_series - coarse_half)
assert close(fine_half, 1 + K, 0.02)
assert coarse_half < 0.5 * (1 + K) and half_shift < 0.03 * coarse_half

# Same total capacity in one plane parallel to the faces: depth matters
plane_factor = {}
for depth in (0.1, 0.5):
    M, S, b, f = uniform(200, 0.0)
    M[round(200 * depth) - 1] += K
    slope, lag = Transient(M, S, b, f).line()
    plane_factor[depth] = 6 * lag
    assert close(slope, 1.0, 1e-7)
    assert close(6 * lag, 1 + 6 * K * depth * (1 - depth), 1e-3)

# Slow exchange between lattice and boundary sites
nx, exchange = 100, 0.5
M, S, b, f = uniform(nx, 0.0)
m = nx - 1
link = exchange * K / nx * np.eye(m)
slow = Transient(np.concatenate([M, np.full(m, K / nx)]),
                 np.block([[S + link, -link], [-link, link]]),
                 np.concatenate([b, np.zeros(m)]),
                 np.concatenate([f, np.zeros(m)]))
slope, lag = slow.line()
slow_half = slow.half_rise() / half_series
slow_factor = 6 * lag
assert close(slope, 1.0, 1e-6) and close(slow_factor, 1 + K, 1e-3)
assert slow_half < 0.5 * (1 + K)

# Boundaries that do carry solute along themselves change the steady flux
R = 0.5
mobile_flux, lag = columns(30, 20, 1.0, K, R).line()
mobile_factor = 6 * lag
assert close(mobile_flux, 1 + R, 1e-6)
assert close(mobile_factor, (1 + K) / (1 + R), MESH_TOL)

# Strip of finite width, storing but not carrying
g_test, s_test = 0.1, 15.0
cap = np.ones((29, 20))
cap[:, :2] = s_test
along = np.ones(20)
along[:2] = 0.0
strip_flux, lag = Transient(*sheet(30, 20, 1.0, cap, along)).line()
assert close(strip_flux, 1 - g_test, 1e-6)
assert close(6 * lag, (1 - g_test + g_test * s_test) / (1 - g_test), MESH_TOL)

# A plane that resists crossing lowers the steady flux
resist = 0.25
M, S, b, f = uniform(200, 0.0)
change = 200 / (1 + 200 * resist) - 200
S[99, 99] += change
S[100, 100] += change
S[99, 100] -= change
S[100, 99] -= change
blocked_flux, _ = Transient(M, S, b, f).line()
assert close(blocked_flux, 1 / (1 + resist), 1e-6)


def saturating_factor(K, B):
    """lag factor when boundary storage is K c/(1+B c)"""
    return 6 * quad(lambda x: x * (1 - x) * (1 + K / (1 + B * (1 - x))), 0, 1)[0]


# Saturation: nonlinear transient against the weighted final filling
B_test, nx = 2.0, 80


def saturating_rate(t, y):
    c = y[:-1]
    curvature = np.diff(np.concatenate([[1.0], c, [0.0]]), 2) * nx**2
    return np.append(curvature / (1 + K / (1 + B_test * c)**2), c[-1] * nx)


run = solve_ivp(saturating_rate, (0, 12), np.zeros(nx), method="BDF",
                t_eval=[8, 12], rtol=1e-7, atol=1e-10)
assert run.success
q1, q2 = run.y[-1]
slope = (q2 - q1) / 4
sat_factor = 6 * (8 - q1 / slope)
assert close(slope, 1.0, 1e-4)
assert close(sat_factor, saturating_factor(K, B_test), MESH_TOL)

# Worked example: hydrogen in fine-grained nickel, rough illustrative inputs
T = 300.0              # K
D = 1e-9               # cm2/s
L = 100e-4             # cm
intercept = 1e-4       # cm, mean grain intercept
width = 0.5e-7         # cm
binding = 0.20         # eV
sites = 9e22           # cm^-3
x0 = 1e-5              # lattice H per Ni at the feed face
kT = const.k * T / const.e
s = np.exp(binding / kT)
g = width * 2 / intercept
Kx = s * g
c0 = x0 * sites
J = D * c0 / L
lags = []
for nx in (50, 100):
    slope, lag = Transient(*uniform(nx, Kx)).line()
    lags.append(lag * L**2 / D)
    assert close(slope * J, J, 1e-7)
lag_plain = L**2 / (6 * D)
lag_formula = (1 + Kx) * lag_plain
assert close(lags[1], lag_formula, 1e-3)
D_app = L**2 / (6 * lags[1])
B = s * x0
sat_example = saturating_factor(Kx, B)
low, high = (1 + g * np.exp((binding + d) / kT) for d in (-0.05, 0.05))
finite_volume = (1 - g + g * s) / (1 - g)
side_time = intercept**2 / D
assert side_time < 0.01 * lag_plain
extra_barrier = kT * np.log(1 + 0.01 * intercept / width)

print("TESTS, D = L = c0 = 1, K =", K)
print(f"lag factor, uniform storage: {6 * stored.line()[1]:.4f}")
print(f"inlet surplus (c0 L): {surplus:.4f}")
print(f"plain half-rise time (L2/D): {half_series:.4f}")
print(f"lag factor, columns 0.1 L apart: {6 * fine.line()[1]:.3f}")
print(f"lag factor, columns 4 L apart: {6 * coarse.line()[1]:.3f}")
print(f"lag factor, inclined boundary: {6 * inclined.line()[1]:.3f}")
print(f"half-rise factor, columns 0.1 L apart: {fine_half:.3f}")
print(f"half-rise factor, columns 4 L apart: {coarse_half:.2f}")
print(f"  its shift on halving the side mesh: {half_shift:.4f}")
print(f"lag factor, one plane at 0.1 L: {plane_factor[0.1]:.3f}")
print(f"lag factor, one plane at 0.5 L: {plane_factor[0.5]:.3f}")
print(f"slow exchange rate (D/L2): {exchange}")
print(f"slow exchange, lag factor: {slow_factor:.3f}")
print(f"slow exchange, half-rise factor: {slow_half:.3f}")
print(f"mobile boundaries R = {R}: flux {mobile_flux:.3f}")
print(f"mobile boundaries, lag factor: {mobile_factor:.3f}")
print(f"strip g = {g_test}, s = {s_test}: flux {strip_flux:.3f}")
print(f"resisting plane r = {resist}: flux {blocked_flux:.3f}")
print(f"saturation B = {B_test}: lag factor {sat_factor:.3f}")
print("EXAMPLE, H in Ni, rough illustrative inputs")
print(f"temperature: {T:.0f} K, kT: {kT:.5f} eV")
print(f"lattice diffusivity: {D:.1e} cm2/s")
print(f"thickness: {L * 1e4:.0f} um, intercept: {intercept * 1e4:.0f} um")
print(f"boundary width: {width * 1e7:.1f} nm, binding: {binding:.2f} eV")
print(f"Ni site density: {sites:.1e} cm^-3, feed lattice H/Ni: {x0:.0e}")
print(f"segregation factor s: {s:.0f}")
print(f"boundary volume fraction g: {g:.1e}")
print(f"capacity ratio K: {Kx:.3f}, lag factor 1+K: {1 + Kx:.3f}")
print(f"feed lattice concentration: {c0:.2e} cm^-3")
print(f"feed total concentration: {(1 + Kx) * c0:.2e} cm^-3")
print(f"steady flux: {J:.2e} H/(cm2 s)")
print(f"  as a current density: {J * const.e * 1e9:.2f} nA/cm2")
print(f"lag without boundaries: {lag_plain:.0f} s = {lag_plain / 3600:.2f} h")
print(f"lag with, formula: {lag_formula:.0f} s = {lag_formula / 3600:.2f} h")
print(f"lag with, 100-cell transient: {lags[1]:.0f} s")
print(f"  its shift from 50 cells: {lags[1] - lags[0]:.1f} s")
print(f"apparent diffusivity from lag: {D_app:.2e} cm2/s")
print(f"flux if paired with lattice c0: {D_app * c0 / L:.2e} H/(cm2 s)")
print("NEGLECTED EFFECTS, SAME EXAMPLE")
print(f"feed-side boundary occupancy: {B / (1 + B):.4f}")
print(f"lag factor with saturation: {sat_example:.3f}")
print(f"lag factor, finite-volume columns: {finite_volume:.3f}")
print(f"sideways diffusion time: {side_time:.0f} s")
print(f"lag factor at binding -0.05 eV, no saturation: {low:.2f}")
print(f"lag factor at binding +0.05 eV, no saturation: {high:.2f}")
print(f"D_b/D for 1% more flux, zero-volume columns: {0.01 / Kx:.2e}")
print(f"flux factor if D_b = D, columns: {1 + Kx:.2f}")
print(f"D_b/D if saddle energies are equal: {1 / s:.2e}")
print(f"saddle rise for r = 0.01, planes parallel to faces: {extra_barrier:.3f} eV")
print(f"surface coefficient for r = 0.01: {200 * D / L:.1e} cm/s")
print("all assertions hold")
```

Running it gives:

```
TESTS, D = L = c0 = 1, K = 2.0
lag factor, uniform storage: 2.9999
inlet surplus (c0 L): 1.0000
plain half-rise time (L2/D): 0.1388
lag factor, columns 0.1 L apart: 2.997
lag factor, columns 4 L apart: 2.997
lag factor, inclined boundary: 2.997
half-rise factor, columns 0.1 L apart: 2.997
half-rise factor, columns 4 L apart: 1.17
  its shift on halving the side mesh: 0.0051
lag factor, one plane at 0.1 L: 2.080
lag factor, one plane at 0.5 L: 4.000
slow exchange rate (D/L2): 0.5
slow exchange, lag factor: 3.000
slow exchange, half-rise factor: 1.079
mobile boundaries R = 0.5: flux 1.500
mobile boundaries, lag factor: 1.998
strip g = 0.1, s = 15.0: flux 0.900
resisting plane r = 0.25: flux 0.800
saturation B = 2.0: lag factor 2.056
EXAMPLE, H in Ni, rough illustrative inputs
temperature: 300 K, kT: 0.02585 eV
lattice diffusivity: 1.0e-09 cm2/s
thickness: 100 um, intercept: 1 um
boundary width: 0.5 nm, binding: 0.20 eV
Ni site density: 9.0e+22 cm^-3, feed lattice H/Ni: 1e-05
segregation factor s: 2290
boundary volume fraction g: 1.0e-03
capacity ratio K: 2.290, lag factor 1+K: 3.290
feed lattice concentration: 9.00e+17 cm^-3
feed total concentration: 2.96e+18 cm^-3
steady flux: 9.00e+10 H/(cm2 s)
  as a current density: 14.42 nA/cm2
lag without boundaries: 16667 s = 4.63 h
lag with, formula: 54835 s = 15.23 h
lag with, 100-cell transient: 54829 s
  its shift from 50 cells: 16.5 s
apparent diffusivity from lag: 3.04e-10 cm2/s
flux if paired with lattice c0: 2.74e+10 H/(cm2 s)
NEGLECTED EFFECTS, SAME EXAMPLE
feed-side boundary occupancy: 0.0224
lag factor with saturation: 3.264
lag factor, finite-volume columns: 3.292
sideways diffusion time: 10 s
lag factor at binding -0.05 eV, no saturation: 1.33
lag factor at binding +0.05 eV, no saturation: 16.84
D_b/D for 1% more flux, zero-volume columns: 4.37e-03
flux factor if D_b = D, columns: 3.29
D_b/D if saddle energies are equal: 4.37e-04
saddle rise for r = 0.01, planes parallel to faces: 0.079 eV
surface coefficient for r = 0.01: 2.0e-05 cm/s
all assertions hold
```
